\section*{Transverse and longitudinal curvature masses of an isotropic Kane band}

\section{The result and its conventions}

Near its minimum, an isotropic nonparabolic conduction band can be described by the Kane relation
\begin{equation}
E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad E\ge 0,\quad \alpha\ge 0. \label{kane}
\end{equation}
Here $E$ is measured from the band edge, $k=|\mathbf k|$, $m$ is the mass at the edge, and $\alpha$ is a constant. The inverse-curvature mass tensor is defined by
\begin{equation}
(M^{-1})_{ij}=\frac{1}{\hbar^2}\frac{\partial^2E}{\partial k_i\,\partial k_j}. \label{def}
\end{equation}
With $s=1+2\alpha E$ and the unit vector $\mathbf n=\mathbf k/k$, the tensor is
\begin{equation}
M^{-1}=\frac{1}{ms}\left(I-\mathbf n\mathbf n^{T}\right)+\frac{1}{ms^3}\,\mathbf n\mathbf n^{T}. \label{result}
\end{equation}
Its principal masses are therefore
\begin{equation}
m_T=m(1+2\alpha E),\qquad m_L=m(1+2\alpha E)^3. \label{masses}
\end{equation}
The transverse mass $m_T$ applies to the two directions perpendicular to $\mathbf k$, and the longitudinal mass $m_L$ to the direction along $\mathbf k$. These directions belong to the state of the electron, not to the crystal. They must not be confused with the axes of an ellipsoidal valley, whose two masses differ even at its minimum. Equation \eqref{masses} follows from \eqref{kane} without expanding in $\alpha E$.

\section{Where the Kane relation comes from}

Take a conduction level at energy zero and a valence level at $-G$, coupled by a matrix element $Pk$ with $P$ real. If all other terms are dropped, the energies satisfy
\begin{equation}
\det\begin{pmatrix}-E & Pk\\ Pk & -G-E\end{pmatrix}=E(E+G)-P^2k^2=0. \label{two}
\end{equation}
Division by $G$ gives $E(1+E/G)=P^2k^2/G$. Comparison with \eqref{kane} yields
\begin{equation}
\alpha=\frac1G,\qquad m=\frac{\hbar^2G}{2P^2}. \label{origin}
\end{equation}
The band bends away from a parabola because the level repulsion, quadratic in $k$ at first, approaches a linear law when $Pk$ is much larger than $G$. In a real semiconductor further levels contribute, and $\alpha$ becomes an effective parameter that need not equal $1/G$.

\section{Derivation of the tensor}

\subsection{First derivative}

Differentiate \eqref{kane} with respect to $k_i$. On the left, the chain rule gives $(1+2\alpha E)\,\partial E/\partial k_i$. On the right, $\partial k^2/\partial k_i=2k_i$. Hence
\begin{equation}
s\,\frac{\partial E}{\partial k_i}=\frac{\hbar^2k_i}{m}. \label{first}
\end{equation}
The group velocity is $\mathbf v=\hbar^{-1}\nabla_{\mathbf k}E$, so
\begin{equation}
\mathbf v=\frac{\hbar\mathbf k}{ms}. \label{velocity}
\end{equation}
The ratio of crystal momentum to velocity is thus $ms$, the same as the transverse mass.

\subsection{Second derivative}

Differentiate \eqref{first} with respect to $k_j$. The factor $s$ depends on $\mathbf k$ through the energy, with $\partial s/\partial k_j=2\alpha\,\partial E/\partial k_j$. The product rule gives
\begin{equation}
s\,\frac{\partial^2E}{\partial k_i\partial k_j}
+2\alpha\,\frac{\partial E}{\partial k_i}\frac{\partial E}{\partial k_j}
=\frac{\hbar^2}{m}\,\delta_{ij}. \label{second}
\end{equation}
By \eqref{first}, the product of the two gradients is $\hbar^4k_ik_j/(m^2s^2)$. Move this term to the right of \eqref{second} and divide by $\hbar^2s$:
\begin{align}
(M^{-1})_{ij}
&=\frac{\delta_{ij}}{ms}-\frac{2\alpha\hbar^2k_ik_j}{m^2s^3}\nonumber\\
&=\frac{1}{ms}\left[\delta_{ij}-\frac{2\alpha\hbar^2k^2}{ms^2}\,n_in_j\right]. \label{beforek}
\end{align}

\subsection{Elimination of the wavevector}

Multiply \eqref{kane} by $4\alpha$:
\begin{align}
\frac{2\alpha\hbar^2k^2}{m}&=4\alpha E(1+\alpha E)=4\alpha E+4\alpha^2E^2\nonumber\\
&=(1+2\alpha E)^2-1=s^2-1. \label{identity}
\end{align}
Substitution in \eqref{beforek} gives
\begin{equation}
M^{-1}=\frac{1}{ms}\left[I-\left(1-\frac1{s^2}\right)\mathbf n\mathbf n^{T}\right]. \label{compact}
\end{equation}
Writing $I=(I-\mathbf n\mathbf n^T)+\mathbf n\mathbf n^T$ turns this into \eqref{result}.

To read off the masses, let the tensor act on $\mathbf n$ and on any vector $\mathbf t$ perpendicular to it. Since $\mathbf n^T\mathbf n=1$ and $\mathbf n^T\mathbf t=0$,
\begin{align}
M^{-1}\mathbf n&=\frac{1}{ms}\left[1-1+\frac1{s^2}\right]\mathbf n=\frac{1}{ms^3}\,\mathbf n,\\
M^{-1}\mathbf t&=\frac{1}{ms}\,\mathbf t.
\end{align}
The reciprocals of these eigenvalues are the masses \eqref{masses}. At $\mathbf k=0$ the direction $\mathbf n$ is undefined, but there $s=1$, the coefficient of $\mathbf n\mathbf n^T$ in \eqref{compact} vanishes, and $M^{-1}=I/m$.

\subsection{Why the power is three}

The cube depends on the quadratic form of the Kane relation. For a general isotropic band write $\gamma(E)=\hbar^2k^2/(2m)$, with primes on $\gamma$ denoting derivatives with respect to $E$. Along a ray from the origin, two differentiations give
\begin{equation}
\gamma'\frac{dE}{dk}=\frac{\hbar^2k}{m},\qquad
\gamma'\frac{d^2E}{dk^2}+\gamma''\left(\frac{dE}{dk}\right)^2=\frac{\hbar^2}{m}.
\end{equation}
The first equation and $\hbar^2k^2=2m\gamma$ give $(dE/dk)^2=2\hbar^2\gamma/(m\gamma'^2)$. Solving the second for the curvature then gives
\begin{equation}
m_L=\frac{m\gamma'^3}{\gamma'^2-2\gamma\gamma''},\qquad m_T=m\gamma'. \label{general}
\end{equation}
For $\gamma=E+\alpha E^2$ one has $\gamma'=s$ and $\gamma''=2\alpha$. The denominator is $s^2-4\alpha E(1+\alpha E)$, which equals 1 by \eqref{identity}. If $\alpha$ varies with energy, the denominator generally differs from 1 and the cubic law is lost, whereas $m_T=m\gamma'$ remains.

\section{Physical meaning and limits}

\subsection{Turning and speeding up}

Under a force $\mathbf F$ the semiclassical equation of motion is $\hbar\,d\mathbf k/dt=\mathbf F$. For an electron in an electric field, $\mathbf F$ points against the field. The chain rule and \eqref{def} give
\begin{equation}
\frac{d\mathbf v}{dt}=M^{-1}\mathbf F. \label{motion}
\end{equation}
A force perpendicular to $\mathbf k$ does no work, because $\mathbf v$ is parallel to $\mathbf k$. At that instant $E$ and $s$ are stationary, the velocity merely turns, and the inertia is $ms$. A force along $\mathbf k$ also raises $E$, and the growing $s$ in the denominator of \eqref{velocity} offsets part of the gain in velocity. This is why $m_L$ exceeds $m_T$.

The square of \eqref{velocity}, combined with \eqref{identity}, gives
\begin{equation}
v^2=\frac{\hbar^2k^2}{m^2s^2}=\frac{s^2-1}{2\alpha m s^2}
=v_\infty^2\left(1-\frac1{s^2}\right),\quad v_\infty=\frac{1}{\sqrt{2\alpha m}}. \label{speed}
\end{equation}
The speed approaches $v_\infty$ from below. In form, $s$ plays the part of the Lorentz factor of relativistic mechanics, with $v_\infty$ in place of the speed of light.

If $\mathbf F$ makes an angle $\theta$ with $\mathbf k$, where $0\le\theta<90^\circ$, the acceleration components are $F\cos\theta/(ms^3)$ along $\mathbf k$ and $F\sin\theta/(ms)$ across it. Their ratio fixes the angle $\phi$ between acceleration and $\mathbf k$:
\begin{equation}
\tan\phi=s^2\tan\theta. \label{angle}
\end{equation}
For $s>1$, acceleration and force are parallel only when the force lies along $\mathbf k$ or perpendicular to it.

\subsection{Low and high energy}

For $\alpha E\ll1$, the binomial expansion gives $m_T\simeq m(1+2\alpha E)$ and $m_L\simeq m(1+6\alpha E)$. The fractional rise of the longitudinal mass is three times that of the transverse mass. For $\alpha E\gg1$, \eqref{identity} gives $s\simeq\hbar k\sqrt{2\alpha/m}$, so $m_T\propto k$ and $m_L\propto k^3$. The second limit belongs to the model; a real band meets other valleys and bands first.

\subsection{Average over directions}

Suppose electrons of one energy are spread evenly over all directions of $\mathbf k$. The average of $n_in_j$ is then $\delta_{ij}/3$, and \eqref{result} becomes
\begin{equation}
\langle M^{-1}\rangle=\frac{1}{3m}\left(\frac2s+\frac1{s^3}\right)I. \label{average}
\end{equation}
The mean acceleration is parallel to the force, although individual accelerations in general are not. Inverse masses, not masses, are averaged, because the electrons share the force.

\subsection{A confined channel}

In a thin channel, let confinement fix $k_z$ and let $\mathbf k_\parallel$ be the in-plane wavevector. Put $E_1$ for the energy at $k_\parallel=0$ and $s_1=1+2\alpha E_1$. Applying \eqref{identity} at $E$ and at $E_1$ and subtracting gives
\begin{equation}
\frac{2\alpha\hbar^2k_\parallel^2}{m}=s^2-s_1^2.
\end{equation}
Equation \eqref{second} still holds for in-plane derivatives. The steps leading to \eqref{beforek} therefore apply with $k$ replaced by $k_\parallel$, and the inverse mass along $\mathbf k_\parallel$ is
\begin{equation}
\frac1{m_{L,\parallel}}=\frac1{ms}\left(1-\frac{s^2-s_1^2}{s^2}\right)=\frac{s_1^2}{ms^3}. \label{well}
\end{equation}
The in-plane mass perpendicular to $\mathbf k_\parallel$ is $ms$. At the subband edge both equal $ms_1$: confinement has already made the electron heavier, but the in-plane tensor is isotropic there.

\section{A hot electron in an InGaAs-like channel}

Take $m=0.040\,m_0$, with $m_0$ the free-electron mass, $\alpha=1.2\ \mathrm{eV^{-1}}$ and $E=0.30$ eV. The band parameters are rough typical values for InGaAs. Then
\begin{align}
s&=1+2(1.2)(0.30)=1.72,\\
m_T&=0.040(1.72)\,m_0=0.0688\,m_0,\\
m_L&=0.040(1.72)^3m_0=0.2035\,m_0.
\end{align}
The longitudinal mass is five times the edge mass, while the transverse mass has risen by 72\%. At 0.10 eV the values are $m_T=0.0496\,m_0$ and $m_L=0.0763\,m_0$, so the difference is already large at a third of the energy.

From \eqref{kane}, $\hbar^2k^2/(2m)=0.30(1.36)=0.408$ eV, which gives $k=0.6545\ \mathrm{nm^{-1}}$. The speed is $1.10\times10^8$ cm/s, or 81\% of the limit $v_\infty=1.35\times10^8$ cm/s. This is the group velocity of one state, not the drift velocity of a population.

Let a field of 0.010 MV/cm exert a force at $45^\circ$ to $\mathbf k$. The acceleration is $6.11\times10^4$ cm/s per fs along $\mathbf k$ and $1.81\times10^5$ cm/s per fs across it. Their ratio is $s^2=2.96$. The acceleration lies at $71.3^\circ$ to $\mathbf k$, and hence $26.3^\circ$ away from the force.

For an even spread of directions at this energy, \eqref{average} gives an effective mass of
\[
\frac{3m_0}{2/0.0688+1/0.2035}=0.088\,m_0.
\]

\section{How far the isotropic model holds}

\subsection{Other bands and warping}

An eight-band model shows what constant $\alpha$ and isotropy leave out. It uses one $s$ orbital and three $p$ orbitals, each with two spins. The $s$ level lies at zero and couples to $p_j$ through $iPk_j$. The $p$ block is
\begin{equation}
H_{jl}=-G\delta_{jl}+\frac{\Delta}{3}(\mathbf L\cdot\boldsymbol\sigma-1)_{jl}+\frac{\hbar^2}{2m_0}W_{jl},
\end{equation}
where $\mathbf L$ is the orbital angular momentum in units of $\hbar$ and $\boldsymbol\sigma$ are the Pauli matrices. The matrix $W$ has diagonal elements $-(g_1-2g_2)k^2-6g_2k_j^2$ and off-diagonal elements $-6g_3k_jk_l$. Rough InGaAs values are $G=0.74$ eV and $\Delta=0.33$ eV.

The terms are added in turn. The free-electron term adds $\hbar^2k^2/(2m_0)$ to every level, which in $W$ means $g_1=-1$, $g_2=g_3=0$. In the last step, remote bands enter through Luttinger parameters $11.0,4.2,4.9$. From these one subtracts $E_P/(3G)$, $E_P/(6G)$ and $E_P/(6G)$, with $E_P=2m_0P^2/\hbar^2$, to obtain $g_1,g_2,g_3$ without counting the $s$--$p$ coupling twice. In every row $P$ is reset to keep $m=0.040\,m_0$, and $E$ is held at 0.30 eV. The curvatures come from finite differences of the numerically diagonalized energies.

\begin{center}
\begin{tabular}{lcc}
Terms and direction & $m_L/m_0$ & $m_T/m_0$\\
\hline
Gap only & 0.238 & 0.072\\
With $\Delta$ & 0.209 & 0.070\\
With free-electron term & 0.169 & 0.066\\
With remote bands, [100] & 0.208 & 0.078\\
With remote bands, [110] & 0.265 & 0.071\\
With remote bands, [111] & 0.290 & 0.069
\end{tabular}
\end{center}

For [110] the two transverse directions are inequivalent, and $m_T$ is the reciprocal of their mean inverse mass. The first row follows \eqref{masses} with $\alpha=1/G=1.35\ \mathrm{eV^{-1}}$. The free-electron term raises $m_0/m_L$ from 4.79 to 5.92. Since it adds the same energy to every level, it contributes 1 to this number at fixed $k$ and $P$; the remaining 0.13 comes from resetting $P$ and from the change of $k$ at fixed $E$.

With remote bands, $m_L$ is 2\% to 43\% above the simple value $0.2035\,m_0$ in these three directions, while the tabulated $m_T$ (an average at [110]) is at most 14\% above $0.0688\,m_0$. These percentages depend on how the edge mass is divided. Here the $s$ level carries no remote-band term of its own, which fixes $E_P=19.8$ eV. If such a term is added and adjusted to keep $m=0.040\,m_0$, then $E_P=22$ eV gives $m_L/m_0=0.197,\,0.266,\,0.299$. With $E_P=25.3$ eV and Luttinger parameters $11.01,\,4.18,\,4.84$ the values are $0.147,\,0.191,\,0.212$, from 28\% below to 4\% above the simple value. The ordering of the three directions and a [111]/[100] ratio of 1.4 to 1.5 persist across these choices; the absolute values do not. The ordering of $m_T$ can be understood from the transverse curvature at a symmetry direction, where the energy is stationary with respect to the polar angle $\vartheta$ away from it:
\begin{equation}
\frac{\hbar^2}{m_T}=\frac1k\frac{\partial E}{\partial k}+\frac1{k^2}\frac{\partial^2E}{\partial\vartheta^2}. \label{warp}
\end{equation}
Warping adds the second term. Of the three directions, [100] needs the smallest $k$ to reach 0.30 eV and [111] the largest. This is consistent with an energy maximum over angle at [100], where the term would raise $m_T$, and a minimum at [111], where it would lower $m_T$; the two terms of \eqref{warp} are not evaluated separately here. The eight-band model is itself approximate and omits the spin splitting caused by missing inversion symmetry.

\subsection{The channel in use}

Confinement and collisions also make a real channel depart from the example. In a 10 nm well with hard walls, $k_z=\pi/(10\ \mathrm{nm})$ gives $E_1=0.085$ eV and an in-plane edge mass of $0.0482\,m_0$, 20\% above the bulk edge mass. Thus $s_1=0.0482/0.040=1.205$. At the same total energy of 0.30 eV, \eqref{well} gives $m_{L,\parallel}=0.2035\,m_0/1.205^2=0.140\,m_0$, which is 31\% below the bulk value. This holds for the lowest subband. The second, with $k_z=2\pi/(10\ \mathrm{nm})$, starts at 0.281 eV and is therefore also open at 0.30 eV; the same formula with its own edge energy gives $0.073\,m_0$ there. Finite barriers lower $k_z$ and make it depend on $k_\parallel$. With a 0.52 eV barrier of mass $0.075\,m_0$ and nonparabolicity $0.7\ \mathrm{eV^{-1}}$, matched with energy-dependent masses, the lowest subband starts at 0.053 eV with $m_{L,\parallel}=0.161\,m_0$ at 0.30 eV, 21\% below the bulk value, and the second starts at 0.188 eV with $0.096\,m_0$.

The tensor is also local in energy. The time between collisions was estimated from the golden rule for emission and absorption of polar optical phonons. Apart from the phonon occupation factor, the squared matrix element times the normalization volume is
\begin{equation}
\frac{e^2\hbar\omega}{2\varepsilon_0q^2}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right),
\end{equation}
where $q$ is the phonon wavevector. The inputs were $\hbar\omega=0.034$ eV, $\epsilon_\infty=11.6$, $\epsilon_s=13.9$, phonons in equilibrium at 300 K, and Bloch overlap set to one. The result, without screening by free carriers, is 0.12 ps; the two-band Kane overlap lengthens it to 0.14 ps, and other kinds of collision would shorten it. If the force points along $\mathbf k$ for 0.12 ps, the energy rises to 0.44 eV and $m_L$ to $0.348\,m_0$, an increase of 71\%. Over a whole flight one must integrate the motion instead of using the initial mass.

The satellite valley, taken roughly at 0.50 eV, lies 0.20 eV above the initial state but only 0.06 eV above the end of this flight. For motion along the force, the field supplies $1.1\times10^{12}$ eV/s at 0.30 eV, while the net loss to polar optical phonons is only $1.5\times10^{11}$ eV/s; free acceleration from 0.30 to 0.50 eV takes 0.17 ps. The state is therefore a transient on the way to that valley, and transfer to it would replace the band and its masses altogether. The initial energy is 0.44 eV below the gap energy, so the electron cannot yet create an electron--hole pair across the gap.

Other effects are smaller for these settings. A 100 K rise with a gap slope of $-0.35$ meV/K, taking $m\propto G$ and $\alpha\propto1/G$, changes $m_L$ at 0.30 eV from $0.2035\,m_0$ to $0.2063\,m_0$. At this energy the lighter edge mass offsets most of the effect of the stronger nonparabolicity; at other energies the balance differs. At $10^{18}\ \mathrm{cm^{-3}}$ the zero-temperature Fermi energy is 0.083 eV; used in a 300 K Fermi function, it gives an occupation of $2\times10^{-4}$ at 0.30 eV, so Pauli blocking is weak there. Screening at this density is not weak: the static screening wavevector, about $0.17\ \mathrm{nm^{-1}}$, exceeds the smallest emitted phonon wavevector, $0.05\ \mathrm{nm^{-1}}$, and static screening alone would lengthen the phonon collision time to about 0.26 ps. The plasmon energy, about 50 meV, is comparable with the phonon energy, so coupled modes matter, and the value 0.12 ps applies only to a lightly populated channel. For tunnelling across the gap in the uniform field $\mathcal E$, the two-level estimate of the exponent is
\begin{equation}
\frac{2}{e\mathcal E}\int_0^G\sqrt{\frac{2m}{\hbar^2}\,x\left(1-\frac xG\right)}\,dx\simeq512,
\end{equation}
where $x$ is the depth below the conduction edge. The corresponding factor $e^{-512}$ is negligible at 0.010 MV/cm; the exponent varies as $1/\mathcal E$, so the conclusion does not carry over to much stronger fields.

Numbers in the example were calculated in double precision.
